# Why polar (001) superlattice energies fix only the sum of interface energies

## What an arbitrary split costs

Suppose that total energies of a superlattice give 0.139 eV for its two unlike interfaces together, and that half is assigned to each. If these halves are then used for a stack with three interfaces of one kind and one of the other, the predicted energy can be wrong by 0.14 eV, as much as the whole quantity that was divided. The numbers belong to the model below. The fault is general: the superlattice energies contain no information about the split.

Let the hosts be AX and BY, with cations A and B and anions X and Y. They are isovalent, have the zincblende structure, share one in-plane lattice and are stacked along (001). Each plane holds one species, and cation and anion planes alternate. In

$$
\cdots A\,X\,A\,X\,|\,B\,Y\,B\,Y\,|\,A\,X\cdots
$$

one interface has B–X bonds and the other A–Y bonds. A bilayer is one cation plane plus one anion plane, of thickness $a/2$. Energies are per in-plane cell, of area $a^2/2$. The slabs are thick and insulating and the interfaces carry no net charge; the cost of a net charge is weighed later.

## The bulk contribution and what remains

With $n$ bilayers of AX and $m$ of BY,

$$
E(n,m)=n e_{AX}+m e_{BY}+\gamma_{BX}+\gamma_{AY}, \tag{1}
$$

up to an interaction between interfaces that vanishes with thickness. Here $e$ is a bulk energy per atom pair and $\gamma$ an interface formation energy. Changing $n$ or $m$ determines the bulk energies. The remainder is

$$
\Gamma=E-n e_{AX}-m e_{BY}=\gamma_{BX}+\gamma_{AY}.
$$

For any constant $c$, the replacement $\gamma_{BX}\to\gamma_{BX}+c$, $\gamma_{AY}\to\gamma_{AY}-c$ leaves every energy in (1) unchanged. Further thicknesses improve $\Gamma$ but add no equation for the difference. There are four unknowns and three independent combinations.

A model in which everything can be computed shows the sizes. Each atom has one orbital, each atom pair supplies two electrons, and electrons hop between nearest neighbours. The levels of A, X, B and Y are 0.8, −0.9, 2.0 and −0.3 eV. The hopping $t$ is 1.20 eV for AX and BY, 1.25 eV for BX and 1.15 eV for AY. Each bond also has a constant energy $u$: 1.00 eV for AX and BY, 1.08 eV for BX and 1.02 eV for AY.

An atom has two bonds to the plane above. Their lateral displacements are opposite, so the two Bloch phases add to

$$
t\left(e^{i\theta/2}+e^{-i\theta/2}\right)=2t\cos(\theta/2).
$$

The angle is $\theta_1$ for a step up from a cation plane and $\theta_2$ for a step up from an anion plane, because the bonds turn by 90° from one step to the next. In a bulk host, with phase $\varphi$ per bilayer, the cation–anion coupling obeys

$$
|g|^2=4t^2(c_1^2+c_2^2+2c_1c_2\cos\varphi),\qquad c_i=\cos(\theta_i/2).
$$

The two-by-two matrix with levels $\epsilon_c,\epsilon_a$ has its lower eigenvalue at $(\epsilon_c+\epsilon_a)/2-\sqrt{(\epsilon_c-\epsilon_a)^2/4+|g|^2}$. Two electrons fill it, and there are four bonds per pair, so

$$
e=\epsilon_c+\epsilon_a-2\left\langle\sqrt{\frac{(\epsilon_c-\epsilon_a)^2}{4}+|g|^2}\right\rangle+4u ,
$$

where the brackets average over wave vectors. This gives $e_{AX}=-0.82791$ and $e_{BY}=0.68570$ eV. The zero of energy is arbitrary, so their signs carry no meaning.

The superlattices were solved by diagonalizing the matrix of all planes on a 12 by 12 mesh over one quarter of the in-plane Brillouin zone; the other quarters are equivalent. For $n=m=16$, $E=-2.13682$ eV. With one more digit in the bulk energies,

$$
\Gamma=-2.13682-16(-0.827908+0.685696)=0.1386\ \text{eV}.
$$

For $a=0.61$ nm the cell area is 0.186 nm², and $\Gamma$ is 0.119 J/m² for the two interfaces together. Going from 16 to 24 bilayers in both slabs moves it by $3\times10^{-8}$ eV; a 16 by 16 mesh moves it by $6\times10^{-9}$ eV. Numerical precision is therefore not what prevents a split.

## The cause: a count of links

Call all bonds between two neighbouring planes a link. Let $N_A$ be the number of A planes in a periodic stack, and $L_{AX}$ the number of A–X links. Every A plane has two links, each to an anion plane; every X plane has two links, each to a cation plane:

$$
2N_A=L_{AX}+L_{AY},\qquad 2N_X=L_{AX}+L_{BX}.
$$

Subtracting the first from the second removes $L_{AX}$:

$$
L_{BX}-L_{AY}=2(N_X-N_A). \tag{2}
$$

If A and X occur in equal numbers, the two kinds of interface must also occur in equal numbers, however many slabs the cell contains. To make them unequal one must change the composition. An excess of one interface is thus tied to an excess of atoms, and those atoms need an energy of their own.

## The reservoir contribution

Let $\mu_i$ be the energy per atom of species $i$ in a reservoir. For any stack of thick slabs the interface energies are defined by

$$
E=\sum_i N_i\mu_i+L_{BX}\gamma_{BX}+L_{AY}\gamma_{AY}.
$$

Equilibrium with both hosts requires $\mu_A+\mu_X=e_{AX}$ and $\mu_B+\mu_Y=e_{BY}$. Therefore

$$
N_A\mu_A+N_X\mu_X=N_Ae_{AX}+(N_X-N_A)\mu_X,
$$
$$
N_B\mu_B+N_Y\mu_Y=N_Ye_{BY}+(N_B-N_Y)\mu_B.
$$

Cation and anion planes are equal in number, $N_A+N_B=N_X+N_Y$, so $N_B-N_Y=N_X-N_A$. With $x=\mu_X+\mu_B$,

$$
E=N_Ae_{AX}+N_Ye_{BY}+(N_X-N_A)x+L_{BX}\gamma_{BX}+L_{AY}\gamma_{AY}. \tag{3}
$$

Now replace $x$ by $x-2c$, $\gamma_{BX}$ by $\gamma_{BX}+c$ and $\gamma_{AY}$ by $\gamma_{AY}-c$. The energy changes by

$$
-2c(N_X-N_A)+c(L_{BX}-L_{AY})=0,
$$

where the last step is (2). Even the energies of all such stacks together cannot fix the two interface energies without a value of $x$. What they do fix is $\gamma_{BX}+x/2$ and $\gamma_{AY}-x/2$.

These combinations come from cells with two like interfaces. A stack that starts and ends its AX slab on X, and its BY slab on B, has two B–X interfaces. A 90° rotation combined with reflection in the central plane of a slab, about an atom of that plane, exchanges them. This rotoinversion is a symmetry of zincblende, so the two have equal energy. With $n$ A planes, $n+1$ X planes, $n+1$ B planes and $n$ Y planes, (3) gives

$$
\gamma_{BX}=\tfrac12\left[E_{BX,BX}-n(e_{AX}+e_{BY})-x\right].
$$

The complementary cell has one extra A and one extra Y plane, whose reservoir energy is $\mu_A+\mu_Y=e_{AX}+e_{BY}-x$. Thus

$$
\gamma_{AY}=\tfrac12\left[E_{AY,AY}-n(e_{AX}+e_{BY})-(e_{AX}+e_{BY}-x)\right].
$$

The two values move by half the change in $x$, in opposite senses, and $x$ cancels from their sum.

For $n=20$ the energies are −2.93956 eV with B–X interfaces and −2.61398 eV with A–Y interfaces. The host term is $20(-0.142212)=-2.84424$ eV. Hence, in eV,

$$
\gamma_{BX}=\frac{-0.0953-x}{2},\qquad
\gamma_{AY}=\frac{0.2303+0.1422+x}{2}.
$$

Their sum is 0.1386 eV, equal to the value found from the unlike-interface cells.

## How far the reservoir can move the split

Compounds BX and AY must not precipitate. This demands $\mu_B+\mu_X\le e_{BX}$ and $\mu_A+\mu_Y\le e_{AY}$, or

$$
e_{AX}+e_{BY}-e_{AY}\le x\le e_{BX}.
$$

The width of this window is

$$
W=e_{BX}+e_{AY}-e_{AX}-e_{BY}.
$$

All four compounds are taken on the common in-plane lattice; precipitates free to relax would narrow the window, as estimated near the end. With $e_{BX}=-0.0823$ and $e_{AY}=0.2489$ eV, $x$ lies between −0.3912 and −0.0823 eV and $W=0.3089$ eV. The interface energies, in eV, are:

| $x$ | $\gamma_{BX}$ | $\gamma_{AY}$ | sum |
|---|---|---|---|
| −0.3912 | 0.1479 | −0.0093 | 0.1386 |
| −0.2367 | 0.0707 | 0.0679 | 0.1386 |
| −0.0823 | −0.0065 | 0.1451 | 0.1386 |

Each value ranges over $W/2=0.154$ eV, more than $\Gamma$ itself. Near the middle, equal halves happen to be close; at the ends they are poor.

The small negative values mean that a stack with that kind of interface lies below the hosts and the competing bulk compound at that reservoir value. Such a stack is itself a competitor, so the two bulk compounds alone do not give the complete stability range. If neither interface energy may be negative, $x$ is confined to the range from −0.3725 to −0.0953 eV, and each interface energy runs from zero to $\Gamma$. Other ordered phases could narrow the range further.

A bond count comes close to $\Gamma$. If each link carried half the bulk energy of its own compound, replacing one A–X and one B–Y link by one B–X and one A–Y link would give $\Gamma=W/2=0.1544$ eV. The computed 0.1386 eV is 0.016 eV lower; this difference is the part of the energy that is not a sum of bulk-like links. The closeness owes much to the constants $u$, which contribute 0.200 eV to both numbers by construction. The rest, from the levels and the hopping, is −0.061 eV, against −0.046 eV from the count.

The stack from the opening has $N_A=N_Y=32$, $N_X=N_B=33$, three B–X interfaces and one A–Y interface. At the low end of the window,

$$
E=32(-0.142212)-0.3912+3(0.1479)-0.0093=-4.508\ \text{eV}.
$$

The high end gives the same result, and so does direct diagonalization. Using $\Gamma/2$ for every interface instead makes an error

$$
4\frac{\Gamma}{2}-(3\gamma_{BX}+\gamma_{AY})=\Gamma-2\gamma_{BX},
$$

which is −0.157 eV at the low end and +0.152 eV at the high end. In the narrower range where neither interface energy is negative, it runs from $-\Gamma$ to $\Gamma$, that is, up to 0.139 eV either way.

## Can local energies decide?

A calculation that distributes energy over atoms has more information than the total. It can return a number for one interface, but the rule of distribution matters. Leave each on-site energy with its atom, and let the link energy be the hopping energy plus the constant energy of the bonds in a link. Give a fraction $\lambda$ of each link energy to the anion and $1-\lambda$ to the cation. Take a region that starts with an A plane inside AX and ends with a Y plane inside BY. It contains whole AX and BY pairs, so subtracting bulk energies seems to need no reservoir. For 32-bilayer slabs the B–X interface then receives 0.024, 0.070 or 0.117 eV for $\lambda=0$, 0.5 or 1. With the rest of the cell assigned to the other interface, the sum is 0.1386 eV each time.

The dependence comes from the cuts. The lower cut crosses a link of bulk energy $b_{AX}$, of which the region keeps $(1-\lambda)b_{AX}$. The upper cut crosses one of energy $b_{BY}$, of which it keeps $\lambda b_{BY}$. The derivative with respect to $\lambda$ is $b_{BY}-b_{AX}$. Since a pair has two links, $b=\tfrac12t\,\partial e/\partial t+2u$, and numerical differentiation of the bulk energy gives a difference of 0.092 eV, as the three values require.

The sharing rule is in fact a hidden reservoir. To see this, move both cuts onto cation planes and count those planes with half weight. The half-weighted A plane contributes $(1-\lambda)b_{AX}$ from its two links, and its X neighbour inside the region contributes $\lambda b_{AX}$. The total no longer depends on $\lambda$. This uses the equality of the two links of a bulk plane, which the rotoinversion guarantees after averaging over in-plane wave vectors. The same holds at the B plane.

Relative to the plain cuts, the new region loses half an A plane and gains half a B plane. Let $\varepsilon_i(\lambda)$ be the bulk energy assigned to an atom, so that $\varepsilon_A+\varepsilon_X=e_{AX}$. The region now has half an X and half a B atom in excess, and half an AX pair fewer to subtract:

$$
\gamma_{BX}(x)=\gamma_{\rm plain}+\tfrac12(-\varepsilon_A+\varepsilon_B+e_{AX}-x)
=\gamma_{\rm plain}+\tfrac12(\varepsilon_X+\varepsilon_B-x).
$$

So $\gamma_{\rm plain}$ is the interface energy for the reservoir value $x=\varepsilon_X(\lambda)+\varepsilon_B(\lambda)$. At the middle of the window the symmetric cuts give 0.0707 eV for all three values of $\lambda$, the same as the like-interface cell. Local energies can replace the second cell, but they do not remove the need to choose $x$.

## Electrostatic contributions

The model contains no long-range electrostatics, so its size must be estimated separately. Let the interfaces carry sheet charges $\sigma$ and $-\sigma$, and define $S=d/\varepsilon$ for a slab of thickness $d$ and permittivity $\varepsilon$. Let the subscripts A and B here denote the AX and BY slabs. Gauss's law gives $D_A-D_B=\sigma$ for the displacement fields. Periodicity of the potential gives $D_AS_A+D_BS_B=0$. Their solution is

$$
D_A=\frac{\sigma S_B}{S_A+S_B},\qquad D_B=-\frac{\sigma S_A}{S_A+S_B},
$$

and the field energy per area is

$$
\tfrac12(D_A^2S_A+D_B^2S_B)=\frac{\sigma^2}{2}\frac{S_AS_B}{S_A+S_B}.
$$

If both slabs are thickened in proportion, this grows linearly and contaminates the apparent bulk energy. For slabs of 7.3 nm, relative permittivities 10 and 9, and half an elementary charge per cell, it is 4.7 eV with 19 V across each slab. That voltage is far beyond the 1.1 eV gap of the model superlattice, so charge would transfer or the interface would change its composition. Equation (1) cannot be used for such abrupt charged interfaces. In the isovalent model the electron count around the B–X interface is neutral to $10^{-8}$ electron.

Neutral interfaces can still have different dipoles. Let their potential steps fail to cancel by $V$. If $D_s$ is the displacement inside the isolated dipole layers, then $\int D_s/\varepsilon\,dz=V$. Periodicity adds a uniform $D_0=-V/S$, with $S=S_A+S_B$. For rigid dipoles the energy changes by

$$
D_0V+\tfrac12D_0^2S=-\frac{V^2}{S}+\frac{V^2}{2S}=-\frac{V^2}{2S}.
$$

This is only the coupling of the two dipoles through periodicity, and it falls as the inverse of the thickness. The field energy inside each dipole layer does not fall with thickness; it belongs to $\gamma$ and is not in the model. A mismatch of 0.10 V gives $-3\times10^{-5}$ eV per cell for the same slabs, negligible beside $\Gamma$.

## Strain, charging and mixing beside a real case

The parameters lie in the rough regime of zincblende CdSe/ZnTe: no common atom, gaps near 2 eV and a lattice constant near 0.61 nm. One orbital per atom does not describe the real bands, and the bond energies were not fitted, so 0.119 J/m² is not a prediction for that pair. Three omissions can be sized with rough inputs.

The first is misfit. For in-plane strain $f$, the elastic energy density is $(C_{11}+C_{12})f^2+\tfrac12C_{11}\epsilon_z^2+2C_{12}f\epsilon_z$. Its minimum is at $\epsilon_z=-2C_{12}f/C_{11}$, with value $(C_{11}+C_{12}-2C_{12}^2/C_{11})f^2$. For $C_{11}=70$ GPa, $C_{12}=40$ GPa and $f=0.8\%$, one bilayer stores 0.0015 eV and 24 bilayers 0.035 eV, a quarter of $\Gamma$. This becomes an error in $\Gamma$ if the bulk reference is unstrained. It drops out if the reference has the same strain, because it is proportional to thickness.

Misfit matters more for the window of $x$. The competing compounds would be ZnSe and CdTe, whose lattice constants differ from 0.61 nm by roughly 6 to 8%. Precipitates can relax this strain. The same elastic formula, stretched to such large strains, gives roughly 0.2 eV for one pair of each together, more than half of the model's $W$. For a real pair the window must therefore be computed with relaxed competing phases, and it may be much narrower than here or absent.

The second is the charging energy of the electrons redistributed near the interfaces. With an on-site energy $U=2$ eV, the sum $\tfrac12U\sum(\delta n)^2$ is 0.02 eV for both interfaces, where $\delta n$ is the change in population from the middle of the slab. This rough estimate omits screening and long-range terms.

The third is abruptness, which grown interfaces need not have. A plane with two species in equal, random proportions has $N!/[(N/2)!]^2$ arrangements of $N$ sites, hence an entropy $k\ln2$ per site for large $N$. At 600 K this lowers the free energy by 0.036 eV per site, about half of either interface energy at the middle of the window. Whether mixing occurs also depends on its energy cost, which is not computed here. A mixed interface is a further interface type, and its composition sets how its energy depends on $x$. If the only mixed plane is an equal A/B plane between an X and a Y plane, or an equal X/Y plane between an A and a B plane, the dependence vanishes, because such an interface has no excess of X over A or of B over Y. The position matters: an equal A/B plane between two X planes, as in $A\,X\,(A/B)\,X\,B\,Y$, doubles the excess of the abrupt B–X interface.

For uncharged, abrupt interfaces, a reported individual energy therefore needs its value of $x$ beside it. The sum needs only the two bulk references, at the strain of the slabs.
